# Why Interdiffusion in a Nearly Pure Host Measures the Solute's Diffusivity: verification in Python

```python
"""Interdiffusion in a nearly pure host A containing a solute B.

Result under test: Darken's coefficient
    D = [(1-x) D_B + x D_A] Phi = D_B0 [1 + K x + O(x^2)],
    K = r - 1 + b - 2 w,
so D measures the solute diffusivity D_B0 only while |K| x << 1
and the higher-order terms are small as well.

x        atomic fraction of solute B
D_A, D_B tracer diffusivities: r D_B0 exp(a x) and D_B0 exp(b x)
r        ratio D_A/D_B in the pure host
w        regular-solution parameter: ln gamma_B = w (1-x)^2
Phi      thermodynamic factor, 1 - 2 w x (1-x) for this solution
The independent road is a simulation of atoms exchanged between lattice
layers of changing width, driven by activity gradients.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad

# ---------- symbolic derivation from fluxes and lattice drift ----------
x, w, a, b, r, cross = sp.symbols("x w a b r cross", positive=True)
DB = sp.exp(b * x)                      # in units of D_B0
DA = r * sp.exp(a * x)
mu_B = sp.log(x) + w * (1 - x)**2       # in units of R T
mu_A = sp.log(1 - x) + w * x**2
jump_B = -DB * sp.expand(x * sp.diff(mu_B, x))       # per unit gradient of x
jump_A = -DA * sp.expand((1 - x) * sp.diff(mu_A, x))
drift = -(jump_A + jump_B)
D_from_flux = -(jump_B + x * drift)
Phi = 1 - 2 * w * x * (1 - x)
darken = ((1 - x) * DB + x * DA) * Phi
assert sp.simplify(D_from_flux - darken) == 0
K_derived = sp.diff(D_from_flux, x).subs(x, 0)
assert sp.simplify(K_derived - (r - 1 + b - 2 * w)) == 0

# Cross coefficient L_AB = x*cross, ideal solution, D_B = 1 and D_A = r.
grad_B, grad_A = 1 / x, -1 / (1 - x)
JB = -(x * grad_B + x * cross * grad_A)
JA = -(x * cross * grad_B + (1 - x) * r * grad_A)
D_cross = sp.simplify(-((1 - x) * JB - x * JA))
v_cross = sp.simplify(-(JA + JB))
assert sp.limit(D_cross, x, 0) == 1
assert sp.simplify(sp.limit(v_cross, x, 0) - (1 - r + cross)) == 0
assert sp.simplify(sp.diff(D_cross, x).subs(x, 0) - (r - 1)) != 0

# ---------- model parameters ----------
D_B0 = 1.0e-15          # m^2/s
W, A_EXP, B_EXP = 1.0, 5.0, 5.0
ANNEAL = 1.0e6          # s
RATIOS = {"fast solute": 0.01, "slow solute": 100.0}
STEPS = (1.0e-4, 1.0e-2)


def phi(c):
    return 1 - 2 * W * c * (1 - c)


def jump_part(c, ratio):
    return np.exp(B_EXP * c) * phi(c)


def drift_part(c, ratio):
    return c * (ratio * np.exp(A_EXP * c) - np.exp(B_EXP * c)) * phi(c)


def darken_ratio(c, ratio):
    solute = (1 - c) * np.exp(B_EXP * c)
    host = c * ratio * np.exp(A_EXP * c)
    return (solute + host) * phi(c)


def slope(ratio):
    return ratio - 1 + B_EXP - 2 * W


def composition_average(function, step, ratio):
    return quad(lambda u: function(u * step, ratio), 0, 1)[0]


def simulate_couple(ratio, step):
    """Layers hold A and B atoms, stored as the lengths they occupy."""
    layers, width, dt = 400, 1.5e-6, 100.0
    half = layers // 2
    len_B = np.zeros(layers)
    len_B[half:] = step * width
    len_A = width - len_B
    left_end = -half * width

    def edges_and_moment():
        widths = len_A + len_B
        right_edges = left_end + np.cumsum(widths)
        centres = right_edges - widths / 2
        return right_edges, np.sum(len_B * centres)

    edges_start, moment_start = edges_and_moment()
    jump_moment = 0.0
    for _ in range(int(round(ANNEAL / dt))):
        widths = len_A + len_B
        frac = len_B / widths
        distance = (widths[1:] + widths[:-1]) / 2
        mid = (frac[1:] + frac[:-1]) / 2
        d_frac = np.diff(frac)
        d_ln_gB = np.diff(W * (1 - frac)**2)
        d_ln_gA = np.diff(W * frac**2)
        mob_B = D_B0 * np.exp(B_EXP * mid)
        mob_A = ratio * D_B0 * np.exp(A_EXP * mid)
        flux_B = -mob_B * (d_frac + mid * d_ln_gB) / distance
        flux_A = -mob_A * (-d_frac + (1 - mid) * d_ln_gA) / distance
        jump_moment += dt * np.sum(flux_B * distance)
        len_B[:-1] -= dt * flux_B
        len_B[1:] += dt * flux_B
        len_A[:-1] -= dt * flux_A
        len_A[1:] += dt * flux_A
    edges_end, moment_end = edges_and_moment()
    # The far ends must be untouched for an effectively infinite couple.
    assert len_B[0] / (len_A[0] + len_B[0]) < 1e-4 * step
    D_total = -(moment_end - moment_start) / (step * ANNEAL)
    D_jump = -jump_moment / (step * ANNEAL)
    marker = edges_end[half - 1] - edges_start[half - 1]
    return D_total, D_jump, D_total - D_jump, marker


print(f"Solute diffusivity in pure host D_B0 = {D_B0:.3e} m^2/s")
print(f"Regular-solution parameter w = {W:.1f} (dimensionless)")
print(f"Exponents a, b of tracer diffusivities = {A_EXP:.1f}, {B_EXP:.1f}")
print(f"Anneal time = {ANNEAL:.2e} s")
print(f"Diffusion length sqrt(D_B0 t) = {np.sqrt(D_B0*ANNEAL)*1e6:.2f} um")

# ---------- local coefficient and its first-order law ----------
for name, ratio in RATIOS.items():
    K = slope(ratio)
    remainders = [darken_ratio(c, ratio) - 1 - K * c for c in (1e-3, 5e-4)]
    assert abs(remainders[0] / remainders[1] - 4) < 0.2
    x_equal = 1 / (1 + ratio)
    solute_term = (1 - x_equal) * np.exp(B_EXP * x_equal)
    host_term = x_equal * ratio * np.exp(A_EXP * x_equal)
    assert abs(solute_term / host_term - 1) < 1e-10
    x_five = 0.05 / abs(K)
    assert abs(abs(darken_ratio(x_five, ratio) - 1) - 0.05) < 0.002
    print(f"[{name}] D_A0 = {ratio*D_B0:.3e} m^2/s, r = {ratio:g}")
    print(f"[{name}] first-order coefficient K = {K:.2f}")
    print(f"[{name}] x where host and solute terms are equal = {x_equal:.5f}")
    print(f"[{name}] x for 5 % deviation (first order) = {x_five:.3e}")
    for c in (1e-4, 1e-3, 1e-2):
        print(f"[{name}] x={c:g}: D/D_B0 Darken {darken_ratio(c, ratio):.5f},"
              f" first order {1+K*c:.5f}")

# ---------- simulated diffusion couples ----------
results = {}
for name, ratio in RATIOS.items():
    for step in STEPS:
        total, jump, carried, marker = simulate_couple(ratio, step)
        results[name, step] = (total, marker)
        expected = composition_average(darken_ratio, step, ratio)
        expected_jump = composition_average(jump_part, step, ratio)
        expected_drift = composition_average(drift_part, step, ratio)
        first_order = 1 + slope(ratio) * step / 2
        # Half a percent allows for the finite layer width and time step.
        assert abs(total / D_B0 / expected - 1) < 0.005
        assert abs(jump / D_B0 / expected_jump - 1) < 0.005
        assert abs(carried / D_B0 - expected_drift) < 0.005
        # Second-order terms reach about one percent in the largest step.
        assert abs(total / D_B0 - first_order) < 0.02
        tag = f"[{name}, step {step:g}]"
        print(f"{tag} measured D = {total:.4e} m^2/s")
        print(f"{tag} D/D_B0: measured {total/D_B0:.4f},"
              f" Darken average {expected:.4f}, first order {first_order:.4f}")
        print(f"{tag} jump part/D_B0 = {jump/D_B0:.4f},"
              f" drift part/D_B0 = {carried/D_B0:.5f}")
        print(f"{tag} marker shift = {marker*1e9:.4f} nm")

# ---------- profile sees the solute, markers see the difference ----------
dilute = STEPS[0]
for name, ratio in RATIOS.items():
    total, marker = results[name, dilute]
    law = (1 - ratio) * D_B0 * dilute * np.sqrt(ANNEAL / (np.pi * D_B0))
    assert abs(marker / law - 1) < 0.01
    difference = marker / dilute * np.sqrt(np.pi * total / ANNEAL)
    assert abs(difference / ((1 - ratio) * D_B0) - 1) < 0.01
    print(f"[{name}] dilute marker law = {law*1e9:.4f} nm")
    print(f"[{name}] D_B-D_A from markers = {difference:.4e} m^2/s")
    if ratio > 1:
        recovered = total - difference
        assert abs(recovered / (ratio * D_B0) - 1) < 0.01
        print(f"[{name}] D_A recovered from markers = {recovered:.4e} m^2/s")

D_fast, D_slow = (results[name, dilute][0] for name in RATIOS)
host_change = RATIOS["slow solute"] / RATIOS["fast solute"]
assert abs(D_slow / D_fast - 1) < 0.01
assert results["slow solute", STEPS[1]][0] > 1.4 * D_B0
assert abs(results["fast solute", STEPS[1]][0] / D_B0 - 1) < 0.02
print(f"Host diffusivity changed by factor {host_change:.0f};"
      f" dilute measured D changed by {100*(D_slow/D_fast-1):.3f} %")
print("success")
```

Printed output:

```
Solute diffusivity in pure host D_B0 = 1.000e-15 m^2/s
Regular-solution parameter w = 1.0 (dimensionless)
Exponents a, b of tracer diffusivities = 5.0, 5.0
Anneal time = 1.00e+06 s
Diffusion length sqrt(D_B0 t) = 31.62 um
[fast solute] D_A0 = 1.000e-17 m^2/s, r = 0.01
[fast solute] first-order coefficient K = 2.01
[fast solute] x where host and solute terms are equal = 0.99010
[fast solute] x for 5 % deviation (first order) = 2.488e-02
[fast solute] x=0.0001: D/D_B0 Darken 1.00020, first order 1.00020
[fast solute] x=0.001: D/D_B0 Darken 1.00201, first order 1.00201
[fast solute] x=0.01: D/D_B0 Darken 1.02025, first order 1.02010
[slow solute] D_A0 = 1.000e-13 m^2/s, r = 100
[slow solute] first-order coefficient K = 102.00
[slow solute] x where host and solute terms are equal = 0.00990
[slow solute] x for 5 % deviation (first order) = 4.902e-04
[slow solute] x=0.0001: D/D_B0 Darken 1.01020, first order 1.01020
[slow solute] x=0.001: D/D_B0 Darken 1.10230, first order 1.10200
[slow solute] x=0.01: D/D_B0 Darken 2.05061, first order 2.02000
[fast solute, step 0.0001] measured D = 1.0001e-15 m^2/s
[fast solute, step 0.0001] D/D_B0: measured 1.0001, Darken average 1.0001, first order 1.0001
[fast solute, step 0.0001] jump part/D_B0 = 1.0002, drift part/D_B0 = -0.00005
[fast solute, step 0.0001] marker shift = 1.7662 nm
[fast solute, step 0.01] measured D = 1.0101e-15 m^2/s
[fast solute, step 0.01] D/D_B0: measured 1.0101, Darken average 1.0101, first order 1.0100
[fast solute, step 0.01] jump part/D_B0 = 1.0152, drift part/D_B0 = -0.00505
[fast solute, step 0.01] marker shift = 178.3813 nm
[slow solute, step 0.0001] measured D = 1.0051e-15 m^2/s
[slow solute, step 0.0001] D/D_B0: measured 1.0051, Darken average 1.0051, first order 1.0051
[slow solute, step 0.0001] jump part/D_B0 = 1.0002, drift part/D_B0 = 0.00495
[slow solute, step 0.0001] marker shift = -176.1841 nm
[slow solute, step 0.01] measured D = 1.5202e-15 m^2/s
[slow solute, step 0.01] D/D_B0: measured 1.5202, Darken average 1.5202, first order 1.5100
[slow solute, step 0.01] jump part/D_B0 = 1.0152, drift part/D_B0 = 0.50509
[slow solute, step 0.01] marker shift = -14785.4637 nm
[fast solute] dilute marker law = 1.7663 nm
[fast solute] D_B-D_A from markers = 9.9002e-16 m^2/s
[slow solute] dilute marker law = -176.6283 nm
[slow solute] D_B-D_A from markers = -9.9003e-14 m^2/s
[slow solute] D_A recovered from markers = 1.0001e-13 m^2/s
Host diffusivity changed by factor 10000; dilute measured D changed by 0.500 %
success
```
